# Where in a metal film is lamp light absorbed, and how do I split the absorptance by layer?

**Question.** I want the depth profile of the heat source in a W film on SiO2, on a silicon wafer, during lamp annealing at 800 nm. The light arrives at an angle. I can compute the complex field $\mathbf E(z)$ in the stack. How do I turn it into absorbed power per unit depth, with the right prefactor? Does the integral over one layer give that layer's share of the incident power, for p polarisation too?

---

**Answer.** Yes. For unit incident power through the surface, the absorption density is

$$
a(z)=\frac{k_0\,\mathrm{Im}\,\varepsilon(z)\,|\mathbf E(z)|^2}{n_0\cos\theta_0\,|\mathbf E_0|^2},
$$

where $|\mathbf E|^2$ contains all field components. Its integral over a layer is the drop in normalised normal Poynting flux across that layer. The derivation follows.

## Premises and conventions

- Fields are $\mathrm{Re}[\mathbf E\,e^{-i\omega t}]$, with $k_0=\omega/c=2\pi/\lambda$. Absorption then means $\varepsilon''=\mathrm{Im}\,\varepsilon>0$.
- Each layer is linear, local, isotropic, nonmagnetic and homogeneous. The interfaces are planes of constant $z$ without surface currents, and $+z$ points into the stack.
- A plane wave of amplitude $\mathbf E_0$ arrives from a lossless medium of real index $n_0$ at angle $\theta_0<90^\circ$ to the normal. The stack starts at $z=0$.
- The last medium is a half-space with no wave coming back from below.

The stack is invariant along $x$ and $y$. With $xz$ as the plane of incidence, every field therefore carries the same factor $e^{ik_0\sigma x}$, where $\sigma=n_0\sin\theta_0$ is real. This factor cancels in $|\mathbf E|^2$ and in $\mathbf E\times\mathbf H^*$, so both depend on $z$ alone.

## Step 1: power lost per unit depth

Inside a layer, Maxwell's equations read

$$
\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad
\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\,\mathbf E .
$$

Insert them, the second one conjugated, into the identity for the divergence of a cross product:

$$
\nabla\cdot(\mathbf E\times\mathbf H^*)
=\mathbf H^*\cdot(\nabla\times\mathbf E)-\mathbf E\cdot(\nabla\times\mathbf H^*)
=i\omega\mu_0|\mathbf H|^2-i\omega\varepsilon_0\varepsilon^*|\mathbf E|^2 .
$$

The magnetic term is imaginary. In the electric term, $\mathrm{Re}(-i\varepsilon^*)=-\varepsilon''$. The time-averaged Poynting vector is $\mathbf S=\tfrac12\mathrm{Re}(\mathbf E\times\mathbf H^*)$, and it does not vary along $x$ or $y$, so

$$
\frac{dS_z}{dz}=-\tfrac12\,\omega\varepsilon_0\,\varepsilon''(z)\,|\mathbf E(z)|^2 .
$$

## Step 2: the incident flux

The incident wave has a real wavevector $\mathbf k$ with $|\mathbf k|=n_0k_0$ and $\mathbf k\cdot\mathbf E_0=0$. Its magnetic field is $\mathbf H=\mathbf k\times\mathbf E/(\omega\mu_0)$, which gives $\mathbf S=\mathbf k\,|\mathbf E_0|^2/(2\omega\mu_0)$. Since $k_0/(\omega\mu_0)=\varepsilon_0c$, the power crossing unit area of the surface is

$$
S_{\rm inc}=\tfrac12\,\varepsilon_0c\,n_0\cos\theta_0\,|\mathbf E_0|^2 .
$$

The cosine appears because the reference area lies in the surface and not across the beam.

## Step 3: the absorption density

Define the normalised flux $\Phi(z)=S_z(z)/S_{\rm inc}$ and the density $a=-d\Phi/dz$. Dividing Step 1 by Step 2 gives

$$
a(z)=\frac{\tfrac12\omega\varepsilon_0\varepsilon''|\mathbf E|^2}{\tfrac12\varepsilon_0c\,n_0\cos\theta_0|\mathbf E_0|^2}
=\frac{k_0\,\varepsilon''(z)\,|\mathbf E(z)|^2}{n_0\cos\theta_0\,|\mathbf E_0|^2}.
$$

This has the dimension of inverse length. The heat source per unit volume is $S_{\rm inc}\,a(z)$.

## Step 4: the absorptance of one layer

For layer $j$ between $z_{j-1}$ and $z_j$, integration gives

$$
A_j=\int_{z_{j-1}}^{z_j}a(z)\,dz=\Phi(z_{j-1})-\Phi(z_j).
$$

The flux $S_z=\tfrac12\mathrm{Re}(E_xH_y^*-E_yH_x^*)$ contains tangential components, which are continuous at each interface. Hence $\Phi$ is continuous, even where $a$ jumps, and the sum over $N$ finite layers telescopes:

$$
\sum_{j=1}^{N}A_j=\Phi(0)-\Phi(z_N).
$$

At the top surface, let $r$ be the ratio of reflected to incident tangential electric field. The tangential magnetic field of the reflected wave has the opposite relative sign, so

$$
\Phi(0)=\mathrm{Re}\big[(1+r)(1-r^*)\big]=1-|r|^2=1-R,
$$

because $r-r^*$ is imaginary. With $T=\Phi(z_N)$ for the flux entering the last medium, $R+\sum_jA_j+T=1$. If the last medium absorbs, its field decays to zero with depth, and the same integration shows that it absorbs the whole of $T$.

## Step 5: fields for both polarisations

Let $Z_0=\sqrt{\mu_0/\varepsilon_0}$, and collect the tangential fields as

- s polarisation: $u=E_y$, $v=-Z_0H_x$;
- p polarisation: $u=E_x$, $v=Z_0H_y$.

In both cases $S_z=\mathrm{Re}(uv^*)/(2Z_0)$. For p polarisation, the $z$ component of the second Maxwell equation gives $E_z=-\sigma v/\varepsilon$. Eliminating the normal components leaves

$$
u'=ik_0P\,v,\qquad v'=ik_0Q\,u,
$$

with $P=1,\ Q=\varepsilon-\sigma^2$ for s and $P=1-\sigma^2/\varepsilon,\ Q=\varepsilon$ for p. Both cases have $PQ=\varepsilon-\sigma^2\equiv w^2$.

These equations confirm which components belong in $|\mathbf E|^2$:

$$
-\frac{d}{dz}\mathrm{Re}(uv^*)=k_0\big(\mathrm{Im}Q\,|u|^2+\mathrm{Im}P\,|v|^2\big).
$$

For s, the bracket is $\varepsilon''|E_y|^2$. For p, $\mathrm{Im}P=\sigma^2\varepsilon''/|\varepsilon|^2$, and the bracket is $\varepsilon''(|E_x|^2+|E_z|^2)$. The normal component therefore has to be kept.

Now set $Y=w/P$, which is $w$ for s and $\varepsilon/w$ for p. If $u_b,v_b$ are the values at the bottom of a layer, the solution at height $t$ above the bottom is

$$
\begin{aligned}
u&=u_b\cos(k_0wt)-\frac{i}{Y}v_b\sin(k_0wt),\\
v&=v_b\cos(k_0wt)-iY\,u_b\sin(k_0wt).
\end{aligned}
$$

Differentiation with $d/dz=-d/dt$ verifies both equations. Changing the sign of $w$ also changes that of $Y$ and leaves the solution unchanged.

In the last medium, the wave $e^{ik_0w_sz}$ with $\mathrm{Im}\,w_s>0$ gives $v=Y_su$. Start there with $u=1$, $v=Y_s$, and work upwards using the continuity of $u$ and $v$. At the top, with values $u_0,v_0$, the incident and reflected parts of $u$ are

$$
u_{\rm inc}=\tfrac12\left(u_0+\frac{v_0}{Y_0}\right),\qquad
u_{\rm ref}=\tfrac12\left(u_0-\frac{v_0}{Y_0}\right).
$$

Here $Y_0=n_0\cos\theta_0$ for s and $n_0/\cos\theta_0$ for p. For p, $|u_{\rm inc}|=|\mathbf E_0|\cos\theta_0$. Both polarisations then give the same normalisation,

$$
\mathcal N=Y_0|u_{\rm inc}|^2=n_0\cos\theta_0|\mathbf E_0|^2,
\qquad
\Phi=\frac{\mathrm{Re}(uv^*)}{\mathcal N},
\qquad
a=\frac{k_0\varepsilon''|\mathbf E|^2}{\mathcal N}.
$$

## Numerical illustration: metal on oxide under a lamp

Take a model stack for your case: a 20 nm metal film in place of W, on 100 nm of oxide in place of SiO2, on a semiconductor half-space in place of the wafer. The light has wavelength 800 nm and is collimated at $\theta_0=$ 40°. The incident power per unit surface area is $S_{\rm inc}=$ 50 W/cm².

The refractive indices are assumed parameters, so the results belong to this model:

| Medium | Assumed index |
|---|---|
| Ambient gas | 1 |
| Metal film | 3.5 + 2.7i |
| Oxide | 1.45 |
| Semiconductor | 3.7 + 0.01i |

With $\varepsilon$ equal to the square of the index, the metal has $\varepsilon''=$ 18.9. The oxide has $\varepsilon''=0$, so its absorptance vanishes.

Unpolarised light carries half its power in each polarisation. The s wave has $E_y$ and the p wave has $E_x,E_z$, so their absorption densities add without a cross term. The unpolarised column is therefore the mean of the other two:

| Share of incident power | s | p | Unpolarised |
|---|---:|---:|---:|
| Reflected, $R$ | 0.3991 | 0.2210 | 0.3100 |
| Metal film | 0.5055 | 0.6133 | 0.5594 |
| Oxide | 0 | 0 | 0 |
| Semiconductor, $T$ | 0.0954 | 0.1657 | 0.1306 |

The metal row comes from the flux drop. Integrating $a(z)$ through the film instead gives 0.5055 for s and 0.6133 for p, in agreement with the table. Of the p value, 0.0039 comes from $|E_z|^2$. Leaving out that component would break the power balance by this amount.

For unpolarised light, the local heat source inside the metal is:

| Position in the metal | $a$ (nm⁻¹) | $S_{\rm inc}a$ (W/cm³) |
|---|---:|---:|
| Just below the top surface | 0.0307 | 1.54 × 10⁷ |
| Just above the oxide | 0.0254 | 1.27 × 10⁷ |

Integrated over its thickness, the model metal film absorbs **28.0 W/cm²**, a fraction **0.559** of the incident power.